# Kerr index of a two-band semiconductor by numerical Kramers-Kronig transformation: a program that tests the result

```python
"""
Bound-electronic Kerr index n2 of a two-band direct-gap semiconductor.

Result under test: the pump-induced absorption change (two-photon, Raman,
linear Stark and quadratic Stark terms), with its static-vector-potential part
removed, gives through a Kramers-Kronig integral an n2 that is finite at low
frequency and changes sign once, near 0.7 of the gap.

Symbols: x = photon energy / gap, b = pump photon energy / gap,
y = probe photon energy / gap - 1, mu = reduced mass, G = dimensionless index.
Cross-beam absorption change per pump intensity = C * B * F(y, b), where
F = T / ((1 + y) b^2) and T is the sum of the terms defined below.
n2 = hbar c C B G / (2 pi gap); the half turns cross-beam into one-beam index.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import beta as beta_function

hbar, e, m0, c, eps0 = sc.hbar, sc.e, sc.m_e, sc.c, sc.epsilon_0


def power32(v):
    return max(v, 0.0) ** 1.5


# ---------- terms of the absorption change ----------
def two_photon(y, b):
    return 2 / (3 * b**2) * (1 + b / (1 + y))**2 * power32(y + b)


def raman(y, b):
    return 2 / (3 * b**2) * (1 - b / (1 + y))**2 * power32(y - b)


def linear_stark(y, b):
    return -4 / (3 * b**2) * power32(y)


def quadratic_stark(y, b):
    if y <= 0:
        return 0.0
    x = 1 + y
    d = x * x - b * b
    return -0.5 * x / (np.sqrt(y) * d) + np.sqrt(y) * (x * x + b * b) / d**2


def static_part(y, b):
    """Limit of the summed terms for a pump of zero frequency."""
    if y <= 0:
        return 0.0
    x, r = 1 + y, np.sqrt(y)
    acceleration = 2 / 3 * (0.75 / r + 6 * r / x + 2 * r**3 / x**2)
    return acceleration - 0.5 / (r * x) + r / x**2


TERMS = (two_photon, raman, linear_stark, quadratic_stark)


# ---------- numerical Kramers-Kronig transform, probe = pump = b ----------
def kk(term, b):
    opts = dict(epsabs=1e-10, epsrel=1e-10, limit=500)

    def f(y):
        return term(y, b) / ((1 + y) * b * b)

    def above(s):
        return f(s * s) * 2 * s / ((1 + s * s)**2 - b * b)

    total = quad(above, 0, np.sqrt(b), **opts)[0]
    total += quad(above, np.sqrt(b), np.inf, **opts)[0]
    if term is two_photon:
        if b > 0.5:
            total += quad(lambda x: f(x - 1) / (x + b), 1 - b, 1,
                          weight='cauchy', wvar=b, **opts)[0]
        else:
            total += quad(lambda x: f(x - 1) / (x * x - b * b),
                          1 - b, 1, **opts)[0]
    return total


def G_raw(b):
    return sum(kk(t, b) for t in TERMS)


def G_numeric(b):
    return G_raw(b) - kk(static_part, b)


# ---------- analytic transform ----------
def G_acceleration(b):
    q, Q = 1 - b, 1 + b
    M = (4 * (power32(1 - 2 * b) + (1 + 2 * b)**1.5)
         - 8 * (q**1.5 + Q**1.5) + 12 * b * (q**0.5 - Q**0.5)
         - 1.5 * b**2 * (q**-0.5 + Q**-0.5) + 8 + 9 * b**2)
    return np.pi * M / (3 * b**6)


def G_light_shift(b):
    j = np.arange(400)
    return -np.sum((j + 1) * (j + 3) * b**(2.0 * j)
                   * beta_function(1.5, 5.5 + 2 * j))


def G_analytic(b, stark_scale=1.0):
    return G_acceleration(b) + stark_scale * G_light_shift(b)


# ---------- material prefactors (SI) ----------
gap_eV, mass_ratio, index = 1.42, 0.04, 3.4
gap = gap_eV * e


def prefactors(ratio):
    mu = ratio * m0
    kappa = np.sqrt(2 * mu * gap) / hbar
    C = kappa**3 * e**2 * hbar / (8 * np.pi * mu * index * eps0 * c * gap)
    B = e**2 * hbar**2 / (2 * mu * index * eps0 * c * gap**3)
    return C, B


def n2_SI(b, ratio=mass_ratio):
    C, B = prefactors(ratio)
    return hbar * c / (2 * np.pi * gap) * C * B * G_analytic(b)


def beta_SI(b):
    C, B = prefactors(mass_ratio)
    return 0.5 * C * B * two_photon(b - 1, b) / b**3


# ---------- test: line weights from the dressed phase ----------
theta = 2 * np.pi * np.arange(32) / 32
t1, t2 = np.meshgrid(theta, theta, indexing='ij')


def line(A1, A2, x1, x2, m, n, g=0.01):
    phase = g * A1 / x1 * np.sin(t1) + g * A2 / x2 * np.sin(t2)
    drive = A1 * np.cos(t1) + A2 * np.cos(t2)
    return np.mean(drive * np.exp(1j * (phase - m * t1 - n * t2)))


A1, A2, x1, x2 = 1e-4, 1.0, 0.8, 0.5
eta2 = 0.01 * A2 / x2
unit = (A1 / 2)**2
for n, sign in ((1, 1), (-1, -1)):
    weight = abs(line(A1, A2, x1, x2, 1, n))**2 / unit
    expected = eta2**2 / 4 * (1 + sign * x2 / x1)**2
    assert abs(weight / expected - 1) < 1e-3
direct = abs(line(A1, A2, x1, x2, 1, 0))**2 / unit - 1
assert abs(direct / (-eta2**2 / 2) - 1) < 1e-3
one_beam = np.mean(np.cos(theta) * np.exp(1j * (0.01 / 0.7 * np.sin(theta)
                                                - 2 * theta)))
rate_ratio = abs(line(1, 1, 0.7, 0.7, 1, 1))**2 / abs(one_beam)**2
assert abs(rate_ratio - 4) < 4e-3

# ---------- test: light shift from Floquet diagonalization ----------
level, drive_w, V0, nmax = 1.3, 0.6, 0.01, 6
size = 2 * nmax + 1
H = np.zeros((2 * size, 2 * size))
for i in range(size):
    H[2*i, 2*i] = level / 2 + (i - nmax) * drive_w
    H[2*i+1, 2*i+1] = -level / 2 + (i - nmax) * drive_w
    if i + 1 < size:
        for p, q in ((2*i, 2*i+3), (2*i+1, 2*i+2)):
            H[p, q] = H[q, p] = V0 / 2
energies, vectors = np.linalg.eigh(H)
upper = energies[np.argmax(abs(vectors[2 * nmax]))]
lower = energies[np.argmax(abs(vectors[2 * nmax + 1]))]
floquet_shift = upper - lower - level
formula_shift = V0**2 * level / (level**2 - drive_w**2)
assert abs(floquet_shift / formula_shift - 1) < 2e-3

# ---------- test: mass and momentum relation by diagonalization ----------
mu = mass_ratio * m0
p_cv = m0 * np.sqrt(gap / (4 * mu))
kappa = np.sqrt(2 * mu * gap) / hbar
k_small = 0.01 * kappa
coupling = hbar * k_small * p_cv / (m0 * gap)
two_band = np.linalg.eigvalsh([[0.5, coupling], [coupling, -0.5]])
kinetic = hbar**2 * k_small**2 / (2 * mu * gap)
assert abs((two_band[1] - two_band[0] - 1) / kinetic - 1) < 1e-3

# ---------- test: SI absorption by direct sums over k ----------
cosines, cos_weights = np.polynomial.legendre.leggauss(8)


def golden_rule(x, photons):
    """Absorption coefficient (1 photon) or beta (2 photons), SI."""
    w, A, width = x * gap / hbar, 1e-10, 0.002
    center = photons * x - 1
    yy = np.linspace(center - 9 * width, center + 9 * width, 4001)
    k = kappa * np.sqrt(yy)
    dk_dy = kappa / (2 * np.sqrt(yy))
    delta = np.exp(-0.5 * ((yy - center) / width)**2)
    delta /= width * np.sqrt(2 * np.pi) * gap
    V = e * A * p_cv / (2 * m0)
    angular = np.zeros_like(k)
    for u, wt in zip(cosines, cos_weights):
        eta = e * k * u * A / (mu * w)
        angular += wt * V**2 * (1 if photons == 1 else (eta / 2)**2)
    integrand = 2 * 2 * np.pi * k**2 * dk_dy / (2 * np.pi)**3
    integrand = integrand * angular * delta
    rate = 2 * np.pi / hbar * np.sum(integrand) * (yy[1] - yy[0])
    intensity = 0.5 * index * eps0 * c * w**2 * A**2
    return photons * hbar * w * rate / intensity**photons


C0, B0 = prefactors(mass_ratio)
assert abs(golden_rule(1.2, 1) / (C0 * np.sqrt(0.2) / 1.2) - 1) < 1e-3
assert abs(golden_rule(0.7, 2) / beta_SI(0.7) - 1) < 1e-3

# ---------- test: Kramers-Kronig prefactor on a Lorentz oscillator ----------
def lorentz_alpha(w):
    return 0.1 * w**2 / ((1 - w**2)**2 + 0.01 * w**2)


probe = 0.5
kk_sum = quad(lambda w: lorentz_alpha(w) / (w + probe), 0, 3,
              weight='cauchy', wvar=probe, limit=300)[0]
kk_sum += quad(lambda w: lorentz_alpha(w) / (w**2 - probe**2), 3, np.inf)[0]
lorentz_index = 0.5 * 0.75 / (0.75**2 + 0.01 * probe**2)
assert abs(kk_sum / np.pi / lorentz_index - 1) < 1e-5

# ---------- test: low-frequency behaviour ----------
small = sum(t(0.7, 1e-3) for t in TERMS)
assert abs(small / static_part(0.7, 0) - 1) < 1e-4
edge_sum = sum(t(1e-4, 1e-6) for t in TERMS)
edge_ratio = abs(edge_sum / quadratic_stark(1e-4, 1e-6))
assert edge_ratio < 2e-3
divergence = 15 * np.pi / 32 - 3 * beta_function(1.5, 3.5)
raw_small = G_raw(0.02) * 0.02**2
assert abs(raw_small / divergence - 1) < 5e-3
G_zero = 245 * np.pi / 384 - 3 * beta_function(1.5, 5.5)
assert abs(G_analytic(0.05) / G_zero - 1) < 0.03

# ---------- test: numerical transform against analytic result ----------
worst = 0.0
for b in (0.2, 0.45, 0.6, 0.7, 0.85):
    exact = G_analytic(b)
    worst = max(worst, abs(G_numeric(b) - exact) / max(1, abs(exact)))
assert worst < 1e-5

# ---------- sign change and its sensitivity ----------
grid = np.linspace(0.1, 0.95, 171)
signs = np.sign([G_analytic(b) for b in grid])
assert signs[0] > 0 and np.count_nonzero(np.diff(signs)) == 1
zero = brentq(G_numeric, 0.6, 0.8, xtol=1e-8)
assert abs(zero - brentq(G_analytic, 0.6, 0.8)) < 1e-5
assert 0.65 < zero < 0.72
zero_no_stark = brentq(lambda b: G_analytic(b, 0.0), 0.6, 0.8)
zero_double = brentq(lambda b: G_analytic(b, 2.0), 0.55, 0.8)
zero_raw = brentq(G_raw, 0.7, 0.9, xtol=1e-7)
zero_pole = brentq(lambda b: G_raw(b) - divergence / b**2,
                   0.6, 0.85, xtol=1e-7)
peak = minimize_scalar(lambda b: -G_analytic(b), bounds=(0.45, 0.65),
                       method='bounded').x
assert 0.5 < peak < 0.6

# ---------- worked example and neglected effects ----------
def x_of(nm):
    return sc.h * c / (nm * 1e-9) / gap


zero_nm = sc.h * c / (zero * gap) * 1e9
xa = x_of(1550)
wa = xa * gap / hbar
I = 1e13
field = np.sqrt(2 * I / (index * eps0 * c))
keldysh = wa * np.sqrt(mu * gap) / (e * field)
pulse = 100e-15
carriers = beta_SI(xa) * I**2 * pulse / (2 * hbar * wa)
dn_carriers = -e**2 * carriers / (2 * index * eps0 * mu * wa**2)
excess = 2 * zero - 1
eps_static = 13.0
rydberg = sc.value('Rydberg constant times hc in eV') * mass_ratio
rydberg /= eps_static**2
gamma = np.sqrt(rydberg / (excess * gap_eV))
coulomb = 2 * np.pi * gamma / (1 - np.exp(-2 * np.pi * gamma))
coulomb *= 1 + gamma**2
gap_slope = -0.45e-3
zero_hot = zero_nm * gap_eV / (gap_eV + 50 * gap_slope)

print(f"Gap (rough GaAs-like input): {gap_eV:.2f} eV")
print(f"Reduced mass (rough input): {mass_ratio:.3f} m0")
print(f"Linear index (rough input): {index:.1f}")
print(f"Linear absorption scale C: {C0/100:.4e} 1/cm")
print(f"Pump scale B: {B0*1e4:.4e} cm2/W")
print(f"n2 for G = 1: {n2_SI(0.5)/G_analytic(0.5)*1e4:.4e} cm2/W")
print(f"Cross-beam/one-beam two-photon rate: {rate_ratio:.4f}")
print(f"Floquet / formula light shift: {floquet_shift/formula_shift:.6f}")
print(f"Band-edge sum / light-shift term: {edge_ratio:.2e}")
print(f"Largest numeric-analytic G error: {worst:.1e}")
print(f"Low-x coefficient of unremoved G, 1/x^2: {divergence:.4f}")
print(f"Same from numerical transform, x = 0.02: {raw_small:.4f}")
print(f"G at x -> 0 after removal: {G_zero:.4f}")
print(f"G at x = 0.1, unremoved: {G_raw(0.1):.3f}")
print(f"G at x = 0.1, removed: {G_numeric(0.1):.4f}")
for b in (0.3, 0.5, 0.6, 0.7, 0.8, 0.9):
    print(f"G at x = {b:.1f}: {G_numeric(b):.4f}")
print(f"Peak position: {peak:.4f} Eg")
print(f"G at peak: {G_analytic(peak):.4f}")
print(f"Sign change: {zero:.4f} Eg")
print(f"Sign change photon energy: {zero*gap_eV:.4f} eV")
print(f"Sign change wavelength: {zero_nm:.1f} nm")
print(f"Sign change, no static removal: {zero_raw:.4f} Eg")
print(f"Sign change, only 1/x^2 pole removed: {zero_pole:.4f} Eg")
print(f"Sign change, regularized Stark absent: {zero_no_stark:.4f} Eg")
print(f"Sign change, regularized Stark doubled: {zero_double:.4f} Eg")
for nm in (1550, 1310, 1064):
    b = x_of(nm)
    print(f"{nm} nm: x = {b:.4f}, n2 = {n2_SI(b)*1e4:.3e} cm2/W, "
          f"beta = {beta_SI(b)*1e11:.2f} cm/GW")
for name, term in zip(("two-photon", "Raman", "linear Stark",
                       "quadratic Stark"), TERMS):
    print(f"G part at 1550 nm, {name}: {kk(term, xa):.4f}")
print(f"G part at 1550 nm, removed static: {-kk(static_part, xa):.4f}")
print(f"G total at 1550 nm: {G_numeric(xa):.4f}")
print(f"Intensity for estimates: {I*1e-13:.1f} GW/cm2")
print(f"Peak optical field: {field*1e-8:.3f} MV/cm")
print(f"Keldysh parameter at 1550 nm: {keldysh:.1f}")
print(f"Bound index change at 1550 nm: {n2_SI(xa)*I:.3e}")
print(f"Pulse length (square pulse): {pulse*1e15:.0f} fs")
print(f"Two-photon carriers at pulse end: {carriers*1e-6:.2e} 1/cm3")
print(f"Their Drude index change: {dn_carriers:.2e}")
print(f"k^2 excess from nonparabolicity at 2x: {50*excess:.1f} %")
print(f"Static permittivity (rough input): {eps_static:.0f}")
print(f"Exciton Rydberg: {rydberg*1e3:.2f} meV")
print(f"Final-pair p-wave contact factor at sign change: {coulomb:.3f}")
print(f"n2 at 1550 nm with mass 0.06 m0: {n2_SI(xa, 0.06)*1e4:.3e} cm2/W")
print(f"Gap slope (rough input): {gap_slope*1e3:.2f} meV/K")
print(f"Sign change wavelength, 50 K hotter: {zero_hot:.1f} nm")
print("checks complete")
```

It prints:

```
Gap (rough GaAs-like input): 1.42 eV
Reduced mass (rough input): 0.040 m0
Linear index (rough input): 3.4
Linear absorption scale C: 2.6206e+04 1/cm
Pump scale B: 3.6860e-13 cm2/W
n2 for G = 1: 2.1363e-14 cm2/W
Cross-beam/one-beam two-photon rate: 3.9997
Floquet / formula light shift: 0.999923
Band-edge sum / light-shift term: 1.11e-03
Largest numeric-analytic G error: 1.6e-11
Low-x coefficient of unremoved G, 1/x^2: 1.1045
Same from numerical transform, x = 0.02: 1.1054
G at x -> 0 after removal: 1.8111
G at x = 0.1, unremoved: 112.791
G at x = 0.1, removed: 1.8623
G at x = 0.3: 2.3947
G at x = 0.5: 6.1195
G at x = 0.6: 5.0528
G at x = 0.7: -0.7894
G at x = 0.8: -4.8703
G at x = 0.9: -9.5946
Peak position: 0.5333 Eg
G at peak: 7.9455
Sign change: 0.6844 Eg
Sign change photon energy: 0.9718 eV
Sign change wavelength: 1275.8 nm
Sign change, no static removal: 0.7436 Eg
Sign change, only 1/x^2 pole removed: 0.6979 Eg
Sign change, regularized Stark absent: 0.6959 Eg
Sign change, regularized Stark doubled: 0.6743 Eg
1550 nm: x = 0.5633, n2 = 1.527e-13 cm2/W, beta = 10.23 cm/GW
1310 nm: x = 0.6665, n2 = 2.065e-14 cm2/W, beta = 18.82 cm/GW
1064 nm: x = 0.8206, n2 = -1.202e-13 cm2/W, beta = 17.77 cm/GW
G part at 1550 nm, two-photon: 23.5673
G part at 1550 nm, Raman: 5.5753
G part at 1550 nm, linear Stark: -15.9433
G part at 1550 nm, quadratic Stark: -1.9792
G part at 1550 nm, removed static: -4.0747
G total at 1550 nm: 7.1455
Intensity for estimates: 1.0 GW/cm2
Peak optical field: 0.471 MV/cm
Keldysh parameter at 1550 nm: 14.7
Bound index change at 1550 nm: 1.527e-04
Pulse length (square pulse): 100 fs
Two-photon carriers at pulse end: 3.99e+15 1/cm3
Their Drude index change: -3.16e-05
k^2 excess from nonparabolicity at 2x: 18.4 %
Static permittivity (rough input): 13
Exciton Rydberg: 3.22 meV
Final-pair p-wave contact factor at sign change: 1.274
n2 at 1550 nm with mass 0.06 m0: 1.246e-13 cm2/W
Gap slope (rough input): -0.45 meV/K
Sign change wavelength, 50 K hotter: 1296.4 nm
checks complete
```
